**Corner frequency of thermal and flicker noise in a two-dimensional channel**

The program tests \(f_c=f_1A/(4kTG)\), where \(G\) is the channel conductance, \(T\) the temperature, \(k\) the Boltzmann constant and \(A\) the one-sided flicker density at \(f_1=1\) Hz. It asserts that \(4kTG\) agrees with quadratures of the Boltzmann voltage distribution and the circuit response. A two-state rate matrix tests the spectrum of one trap, and integration over the depth and energy of non-interacting traps tests the \(1/f\) law and the corner. Further assertions cover the dominant trap depths, the corner for flicker exponents 0.9 and 1.1, and the small-bias limit of barrier noise. Random sampling tests the spread caused by trap placement: it gives 2.48%, with a statistical error of about 0.09 percentage points, against 2.50% from the formula. For 10 µS, 300 K and \(10^{-20}\) A²/Hz the output shows a corner of 60.4 kHz. Changing the exponent to 0.9 or 1.1, with the 1 Hz value fixed, moves it to 205 kHz or 22.2 kHz.

## Numerical verification

```python
"""Corner frequency of a two-dimensional transistor channel.

Result under test: f_c = f1*A/(4*k*T*G), where one-sided thermal current
noise 4*k*T*G equals flicker noise A*f1/f.
G: channel conductance; T: temperature; A: flicker density at f1 = 1 Hz.
Oxide traps have uniform density in depth x and energy E, and relaxation
time tau = tau0*exp(x/lam). Each trapped electron removes one channel electron.
All internal quantities are in SI units.
Device values are rough typical ones for monolayer MoS2 on silicon dioxide.
"""
import numpy as np
from scipy.constants import k, e, h
from scipy.integrate import quad, simpson, trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq

T, G, A, f1 = 300.0, 1e-5, 1e-20, 1.0
width = length = 1e-6
mobility = 30e-4
bias = 0.020
lam, tau0 = 1e-10, 1e-10
oxide_thickness, oxide_heat_conductivity = 300e-9, 1.4
gate_leakage = 1e-9
kT = k * T
area = width * length

S_thermal = 4 * kT * G
f_corner = f1 * A / S_thermal

# Thermal noise from the Boltzmann voltage distribution on a capacitor
# and the response of the parallel conductance and capacitance.
for C in (1e-12, 5e-12):
    V = np.linspace(-10, 10, 4001) * np.sqrt(kT / C)
    weight = np.exp(-C * V**2 / (2 * kT))
    mean_V2 = trapezoid(V**2 * weight, V) / trapezoid(weight, V)
    f_rc = G / (2 * np.pi * C)
    response = quad(lambda u: f_rc / (G**2 + (2*np.pi*f_rc*u*C)**2),
                    0, np.inf)[0]
    S_boltzmann = mean_V2 / response
    assert abs(S_boltzmann / S_thermal - 1) < 1e-6

# Spectrum of one trap from its two-state rate matrix.
capture, emission = 3.0, 5.0
rates = np.array([[-capture, emission], [capture, -emission]])
dt = 0.001
step = expm(rates * dt)
p = capture / (capture + emission)
state = np.array([0.0, 1.0])
covariance = []
for _ in range(5001):
    covariance.append(p * (state[1] - p))
    state = step @ state
times = dt * np.arange(5001)
tau_trap = 1 / (capture + emission)
for f in (0.2, 1.0, 4.0):
    omega = 2 * np.pi * f
    numeric = 4 * simpson(np.array(covariance)*np.cos(omega*times), x=times)
    lorentzian = 4*p*(1-p)*tau_trap / (1 + (omega*tau_trap)**2)
    assert abs(numeric / lorentzian - 1) < 1e-5

# Device quantities, and the trap density that would give the chosen flicker
# noise if the traps did not interact. At this density the screening length is
# about equal to the trap depth, so the value does not estimate a real density.
sheet_density = G * length / (e * mobility * width)
carriers = sheet_density * area
current = G * bias
trap_density = A * f1 * carriers**2 / (current**2 * area * kT * lam)

# Flicker noise by explicit integration over trap energy and depth.
energy = np.linspace(-40, 40, 8001) * kT
occupancy = 1 / (1 + np.exp(energy / kT))
energy_integral = trapezoid(occupancy * (1 - occupancy), energy)
assert abs(energy_integral / kT - 1) < 1e-6
depth = np.linspace(0, 4e-9, 4001)
tau = tau0 * np.exp(depth / lam)


def depth_profile(f):
    return 4 * tau / (1 + (2 * np.pi * f * tau)**2)


def trap_noise(f):
    number_noise = (trap_density * area * energy_integral
                    * trapezoid(depth_profile(f), depth))
    return (current / carriers)**2 * number_noise


# Tolerance covers the finite shortest trap time, about 2e-5 at the corner.
for f in (1.0, 1e3, f_corner):
    assert abs(trap_noise(f) / (A * f1 / f) - 1) < 1e-4
root = np.exp(brentq(lambda y: np.log(trap_noise(np.exp(y)) / S_boltzmann),
                     0, np.log(1e7)))
assert abs(root / f_corner - 1) < 1e-4


def dominant_depth(f):
    return lam * np.log(1 / (2 * np.pi * f * tau0))


for f in (f1, f_corner):
    peak = depth[np.argmax(depth_profile(f))]
    assert abs(peak - dominant_depth(f)) < 2e-12

# Sensitivity to the flicker exponent, checked by a root search.
corner_gamma = {}
for gamma in (0.9, 1.1):
    corner_gamma[gamma] = f1 * (A / S_thermal)**(1 / gamma)
    crossing = brentq(lambda f: A*(f1/f)**gamma/S_boltzmann - 1, 1, 1e8)
    assert abs(crossing / corner_gamma[gamma] - 1) < 1e-6


# Two opposite Poisson streams across a single barrier.
def barrier_noise(voltage):
    backward = G * voltage / e / np.expm1(e * voltage / kT)
    forward = backward * np.exp(e * voltage / kT)
    return 2 * e**2 * (forward + backward)


assert abs(barrier_noise(1e-5) / S_boltzmann - 1) < 1e-6
S_barrier = barrier_noise(bias)
coth_form = 2 * e * current / np.tanh(e * bias / (2 * kT))
assert abs(S_barrier / coth_form - 1) < 1e-10

# Spread of the corner from random trap placement, at fixed 1 Hz noise.
M = trap_density * area * lam * kT
spread = np.sqrt(2 / (3 * np.pi**2 * M))
rng = np.random.default_rng(7)
log_low = np.log(1 / (2 * np.pi * f_corner)) - 8
log_high = np.log(1 / (2 * np.pi * f1)) + 8
ratios = []
for _ in range(400):
    count = rng.poisson(M * (log_high - log_low) * 24)
    t = np.exp(rng.uniform(log_low, log_high, count))
    strength = t / np.cosh(rng.uniform(-12, 12, count) / 2)**2
    low = np.sum(strength / (1 + (2 * np.pi * f1 * t)**2))
    high = np.sum(strength / (1 + (2 * np.pi * f_corner * t)**2))
    ratios.append(f_corner * high / (f1 * low))
sampled_spread = np.std(ratios) / np.mean(ratios)
# With 400 samples the standard error of the spread is about 3.5 percent.
assert abs(sampled_spread / spread - 1) < 0.15

heating = current * bias * oxide_thickness / (oxide_heat_conductivity * area)
leak_fraction = 2 * e * gate_leakage / S_thermal

print(f"Temperature: {T:.0f} K")
print(f"Channel conductance: {G*1e6:.1f} microsiemens")
print(f"Flicker density at 1 Hz: {A:.1e} A^2/Hz")
print(f"Boltzmann constant: {k:.6e} J/K")
print(f"Thermal energy kT: {kT:.4e} J")
print(f"Thermal noise density: {S_thermal:.4e} A^2/Hz")
print(f"Thermal noise from quadrature: {S_boltzmann:.4e} A^2/Hz")
print(f"Thermal amplitude density: {np.sqrt(S_thermal)*1e12:.3f} pA/sqrt(Hz)")
print(f"Corner frequency: {f_corner:.0f} Hz")
print(f"Corner frequency: {f_corner/1e3:.1f} kHz")
print(f"Corner from trap integration: {root/1e3:.1f} kHz")
print(f"Decades from 1 Hz to corner: {np.log10(f_corner/f1):.2f}")
print(f"Total density at corner: {A*f1/f_corner+S_thermal:.4e} A^2/Hz")
print(f"Flicker/thermal ratio at 1 kHz: {A*f1/1e3/S_thermal:.1f}")
print(f"Flicker/thermal ratio at 1 MHz: {A*f1/1e6/S_thermal:.4f}")
print(f"Channel width and length: {width*1e6:.1f} micrometre each")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Drain bias: {bias*1e3:.0f} mV")
print(f"Drain current: {current*1e6:.2f} microampere")
print(f"Sheet carrier density: {sheet_density*1e-4:.2e} cm^-2")
print(f"Number of channel carriers: {carriers:.0f}")
print(f"Relative flicker noise at 1 Hz: {A/current**2:.2e} 1/Hz")
print(f"Tunnelling length: {lam*1e9:.2f} nm")
print(f"Shortest trap time: {tau0:.1e} s")
print(f"Trap density if non-interacting: {trap_density*e*1e-6:.2e} eV^-1 cm^-3")
print(f"Dominant trap depth at 1 Hz: {dominant_depth(f1)*1e9:.2f} nm")
print(f"Dominant trap depth at corner: {dominant_depth(f_corner)*1e9:.2f} nm")
print(f"Corner for exponent 0.9: {corner_gamma[0.9]/1e3:.0f} kHz")
print(f"Corner for exponent 1.1: {corner_gamma[1.1]/1e3:.1f} kHz")
print(f"Barrier noise above thermal: {100*(S_barrier/S_thermal-1):.2f} %")
print(f"Corner with barrier noise: {f1*A/S_barrier/1e3:.1f} kHz")
print(f"Assumed gate leakage: {gate_leakage*1e9:.1f} nA")
print(f"Leakage shot noise / thermal noise: {100*leak_fraction:.2f} %")
print(f"Quantum parameter hf/kT at corner: {h*f_corner/kT:.1e}")
print(f"Oxide thickness: {oxide_thickness*1e9:.0f} nm")
print(f"Oxide heat conductivity: {oxide_heat_conductivity:.1f} W/(m K)")
print(f"Self-heating estimate, drain current only: {heating*1e3:.2f} mK")
print(f"Corner at 400 K, fixed G and A: {f1*A/(4*k*400*G)/1e3:.1f} kHz")
print(f"Active traps per e-fold of time, M: {M:.0f}")
print(f"Corner spread from trap placement, formula: {100*spread:.2f} %")
print(f"Corner spread, random sampling: {100*sampled_spread:.2f} %")
print("success")
```

Running it gives:

```
Temperature: 300 K
Channel conductance: 10.0 microsiemens
Flicker density at 1 Hz: 1.0e-20 A^2/Hz
Boltzmann constant: 1.380649e-23 J/K
Thermal energy kT: 4.1419e-21 J
Thermal noise density: 1.6568e-25 A^2/Hz
Thermal noise from quadrature: 1.6568e-25 A^2/Hz
Thermal amplitude density: 0.407 pA/sqrt(Hz)
Corner frequency: 60358 Hz
Corner frequency: 60.4 kHz
Corner from trap integration: 60.4 kHz
Decades from 1 Hz to corner: 4.78
Total density at corner: 3.3136e-25 A^2/Hz
Flicker/thermal ratio at 1 kHz: 60.4
Flicker/thermal ratio at 1 MHz: 0.0604
Channel width and length: 1.0 micrometre each
Mobility: 30 cm2/Vs
Drain bias: 20 mV
Drain current: 0.20 microampere
Sheet carrier density: 2.08e+12 cm^-2
Number of channel carriers: 20805
Relative flicker noise at 1 Hz: 2.50e-07 1/Hz
Tunnelling length: 0.10 nm
Shortest trap time: 1.0e-10 s
Trap density if non-interacting: 4.19e+19 eV^-1 cm^-3
Dominant trap depth at 1 Hz: 2.12 nm
Dominant trap depth at corner: 1.02 nm
Corner for exponent 0.9: 205 kHz
Corner for exponent 1.1: 22.2 kHz
Barrier noise above thermal: 4.94 %
Corner with barrier noise: 57.5 kHz
Assumed gate leakage: 1.0 nA
Leakage shot noise / thermal noise: 0.19 %
Quantum parameter hf/kT at corner: 9.7e-09
Oxide thickness: 300 nm
Oxide heat conductivity: 1.4 W/(m K)
Self-heating estimate, drain current only: 0.86 mK
Corner at 400 K, fixed G and A: 45.3 kHz
Active traps per e-fold of time, M: 108
Corner spread from trap placement, formula: 2.50 %
Corner spread, random sampling: 2.48 %
success
```
